**Final-state sampling in an ellipsoidal valley: Herring–Vogt directions against uniform physical directions**

After zero-order intervalley scattering, the final state is uniform in the direction of w_i = sqrt(m0/m_i) k_i, where k is measured from the valley centre and m_i are the principal masses. The program asserts this against points thrown uniformly into k-space and kept in a thin energy shell. It also asserts the density of physical directions, the density of states, the closed form for the biased longitudinal energy share f, and the acceptance of the rejection repair. For m_l/m_t = 4.82 the correct share is 1/3, while uniform physical directions give 0.157. A zero-field Monte Carlo walk with phonon absorption, emission and valley changes is asserted to agree with the displacement formulas within statistical error. The biased choice raises the diffusion coefficient by 19% with intervalley scattering alone and by 6% when correctly sampled acoustic scattering is added. The parameters are rough silicon-like values with one lumped phonon, so the diffusion coefficients are illustrations and not predictions for silicon.

## Verification by program

```python
# RESULT UNDER TEST
# After zero-order intervalley scattering into an ellipsoidal valley, the final
# state is uniform on the sphere of Herring-Vogt vectors w_i = sqrt(m0/m_i) k_i.
# Choosing the direction of k itself uniformly gives biased second moments.
# Symbols: k = wave vector from valley centre, order (longitudinal, t1, t2);
# G = E(1+alpha E) = hbar^2/2 sum k_i^2/m_i; r = m_l/m_t;
# mu = k_l/|k|; f = mean longitudinal share of G. SI units inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import kstest, ks_2samp

rng = np.random.default_rng(20417)
hbar, m0, q, kB = const.hbar, const.m_e, const.e, const.k
meV = 1e-3 * q

# Rough typical silicon-like parameters
ml_rel, mt_rel = 0.916, 0.19
mass = m0 * np.array([ml_rel, mt_rel, mt_rel])
ml, mt = mass[0], mass[1]
r = ml / mt
alpha = 0.5 / q
temperature = 300.0
kT = kB * temperature
phonon = 60 * meV
coupling = 5e8 * q * 100       # J/m, to each of five other valleys
density = 2330.0               # kg/m^3
sound = 9000.0                 # m/s
acoustic_potential = 9 * q     # J
lattice = 0.543e-9             # m
valley_position = 0.85         # in units of 2 pi / lattice
E_initial = 100 * meV
E_final = E_initial - phonon


def G_of_E(E):
    return E * (1 + alpha * E)


def E_of_k(k):
    G = 0.5 * hbar**2 * np.sum(k**2 / mass, axis=-1)
    return 2 * G / (1 + np.sqrt(1 + 4 * alpha * G))


def dos(E):
    """States per volume and energy, one spin, one valley."""
    E = np.maximum(E, 0)
    return (np.sqrt(ml * mt**2 * G_of_E(E)) * (1 + 2 * alpha * E)
            / (np.sqrt(2) * np.pi**2 * hbar**3))


def unit_from_numbers(u1, u2):
    c = 1 - 2 * u1
    s = np.sqrt(1 - c**2)
    p = 2 * np.pi * u2
    return np.stack([c, s * np.cos(p), s * np.sin(p)], axis=-1)


def physical_to_scaled(n):
    """Unit scaled vector belonging to physical direction n."""
    s = n / np.sqrt(mass)
    return s / np.linalg.norm(s, axis=-1, keepdims=True)


def k_from_scaled(s, E):
    return np.sqrt(2 * mass * G_of_E(E)) / hbar * s


def velocity(k, E):
    return hbar * k / mass / (1 + 2 * alpha * E)


def scaled_cosine(mu):
    return mu / np.sqrt(mu**2 + r * (1 - mu**2))


def direction_density(mu):
    return 0.5 * r * (mu**2 + r * (1 - mu**2))**-1.5


# ---- Definition: uniform k points restricted to a thin energy shell ----
E_low, E_high = E_final - 2 * meV, E_final + 2 * meV
half_box = np.sqrt(2 * mass * G_of_E(E_high)) / hbar
box_points = rng.uniform(-1, 1, (1500000, 3)) * half_box
box_E = E_of_k(box_points)
shell = box_points[(box_E > E_low) & (box_E < E_high)]
n_shell = len(shell)
shell_dos = (n_shell / len(box_points) * np.prod(2 * half_box)
             / (2 * np.pi)**3 / (E_high - E_low))
assert abs(shell_dos / dos(E_final) - 1) < 0.02  # sampling error about 0.3 %
mu_shell = shell[:, 0] / np.linalg.norm(shell, axis=1)
ks_true = kstest(mu_shell, lambda m: 0.5 * (1 + scaled_cosine(m))).statistic
ks_uniform = kstest(mu_shell, lambda m: 0.5 * (1 + m)).statistic
assert ks_true < 2.2 / np.sqrt(n_shell)
assert ks_uniform > 20 / np.sqrt(n_shell)
edges = np.linspace(-1, 1, 21)
counts = np.histogram(mu_shell, edges)[0] / n_shell
for lo, hi, frac in zip(edges[:-1], edges[1:], counts):
    p = quad(direction_density, lo, hi)[0]
    assert abs(frac - p) < 5 * np.sqrt(p / n_shell)

# ---- The two samplers at the final energy ----
n_sample = 400000
unit = unit_from_numbers(rng.random(n_sample), rng.random(n_sample))
k_good = k_from_scaled(unit, E_final)
k_bad = k_from_scaled(physical_to_scaled(unit), E_final)
mu_good = k_good[:, 0] / np.linalg.norm(k_good, axis=1)
mu_bad = k_bad[:, 0] / np.linalg.norm(k_bad, axis=1)
ks_limit = 2.2 * np.sqrt(1 / n_shell + 1 / n_sample)
assert ks_2samp(mu_good, mu_shell).statistic < ks_limit
assert np.allclose(E_of_k(k_good), E_final, rtol=1e-10)
assert np.allclose(E_of_k(k_bad), E_final, rtol=1e-10)
for k in (k_good, k_bad):
    v = velocity(k, E_final)
    assert np.all(abs(v.mean(0)) < 5 * v.std(0) / np.sqrt(n_sample))


def longitudinal_share(k):
    parts = k**2 / mass
    return np.mean(parts[:, 0] / parts.sum(1))


s_r = np.sqrt((r - 1) / r)
f_bad = (np.arctanh(s_r) / s_r - 1) / (r - 1)
f_quad = quad(lambda m: m**2 / (m**2 + r * (1 - m**2)), 0, 1)[0]
assert abs(f_bad - f_quad) < 1e-10
share_shell = longitudinal_share(shell)
share_bad = longitudinal_share(k_bad)
assert abs(share_shell - 1 / 3) < 5 * 0.3 / np.sqrt(n_shell)
assert abs(longitudinal_share(k_good) - 1 / 3) < 5 * 0.3 / np.sqrt(n_sample)
assert abs(share_bad - f_bad) < 5 * 0.3 / np.sqrt(n_sample)

cos30 = np.cos(np.pi / 6)
cone_good, cone_bad = 1 - scaled_cosine(cos30), 1 - cos30
cone_shell = np.mean(abs(mu_shell) > cos30)
assert abs(cone_shell - cone_good) < 5 * 0.5 / np.sqrt(n_shell)
assert abs(np.mean(abs(mu_bad) > cos30) - cone_bad) < 5 * 0.5 / np.sqrt(n_sample)

# ---- Repair of uniform physical directions by rejection ----
length = np.linalg.norm(k_bad, axis=1)
k_max = np.sqrt(2 * ml * G_of_E(E_final)) / hbar
accepted = rng.random(n_sample) < (length / k_max)**3
acceptance = accepted.mean()
assert abs(acceptance - mt / ml) < 5 * 0.5 / np.sqrt(n_sample)
assert (ks_2samp(mu_bad[accepted], mu_shell).statistic
        < 2.2 * np.sqrt(1 / n_shell + 1 / accepted.sum()))

# ---- Zero-field transport ----
n_phonon = 1 / np.expm1(phonon / kT)
iv_factor = 5 * np.pi * coupling**2 / (density * phonon / hbar)
ac_factor = 2 * np.pi * acoustic_potential**2 * kT / (hbar * density * sound**2)


def rates(E):
    absorb = iv_factor * n_phonon * dos(E + phonon)
    emit = iv_factor * (n_phonon + 1) * dos(E - phonon)
    return absorb, emit, ac_factor * dos(E)


dE = 0.05 * meV
E_edges = np.arange(20001) * dE
E_grid = E_edges[:-1] + dE / 2
thermal = dos(E_grid) * np.exp(-E_grid / kT)
thermal_integral = thermal.sum() * dE
thermal /= thermal.sum()
cdf = np.concatenate([[0], np.cumsum(thermal)])
absorb_g, emit_g, ac_g = rates(E_grid)
iv_g = absorb_g + emit_g


def mean_vx2(E, f):
    """Mean squared x velocity over the three valley orientations."""
    return (2 * G_of_E(E) / (1 + 2 * alpha * E)**2
            * (f / ml + (1 - f) / mt) / 3)


def predict(biased, acoustic, duration):
    total = iv_g + acoustic * ac_g
    v2 = mean_vx2(E_grid, 1 / 3)
    if biased:
        v2 = v2 + iv_g / total * (mean_vx2(E_grid, f_bad) - v2)
    D = np.sum(thermal * v2 / total)
    x = total * duration
    variance = 2 * np.sum(thermal * v2 / total**2 * (x + np.expm1(-x)))
    return D, variance


def draw_vx(E, axis, use_bad):
    n = len(E)
    s = unit_from_numbers(rng.random(n), rng.random(n))
    s = np.where(use_bad[:, None], physical_to_scaled(s), s)
    along = axis == 0
    component = np.where(along, s[:, 0], s[:, 1])
    m = np.where(along, ml, mt)
    return np.sqrt(2 * G_of_E(E) / m) / (1 + 2 * alpha * E) * component


def simulate(biased, acoustic, n, duration):
    E = np.interp(rng.random(n), cdf, E_edges)
    axis = rng.integers(0, 3, n)
    ab, em, ac = rates(E)
    ac = ac * acoustic
    from_iv = rng.random(n) * (ab + em + ac) < ab + em
    vx = draw_vx(E, axis, from_iv & biased)
    x_final, E_end = np.zeros(n), np.zeros(n)
    ident, x, left = np.arange(n), np.zeros(n), np.full(n, duration)
    while len(ident):
        ab, em, ac = rates(E)
        ac = ac * acoustic
        total = ab + em + ac
        flight = rng.exponential(size=len(E)) / total
        x = x + vx * np.minimum(flight, left)
        left = left - flight
        done = left <= 0
        x_final[ident[done]] = x[done]
        E_end[ident[done]] = E[done]
        go = ~done
        ident, x, left, E, axis = ident[go], x[go], left[go], E[go], axis[go]
        ab, ac, total = ab[go], ac[go], total[go]
        pick = rng.random(len(E)) * total
        is_ac = pick < ac
        is_ab = (~is_ac) & (pick < ac + ab)
        E = np.where(is_ac, E, np.where(is_ab, E + phonon, E - phonon))
        E = np.maximum(E, 0)
        # five other valleys: one on the same axis, two on each other axis
        shift = (rng.integers(0, 5, len(E)) + 1) // 2
        axis = np.where(is_ac, axis, (axis + shift) % 3)
        vx = draw_vx(E, axis, (~is_ac) & biased)
    return x_final, E_end


duration, n_walkers = 6e-12, 200000
mean_E = np.sum(thermal * E_grid)
D, walk = {}, {}
for acoustic in (0, 1):
    for biased in (False, True):
        key = (acoustic, biased)
        D[key], expected = predict(biased, acoustic, duration)
        x, E_end = simulate(biased, acoustic, n_walkers, duration)
        found = np.mean(x**2)
        error = np.std(x**2) / np.sqrt(n_walkers)
        assert abs(found - expected) < 4.5 * error
        assert abs(E_end.mean() - mean_E) < 4.5 * E_end.std() / np.sqrt(n_walkers)
        if biased:
            assert found - predict(False, acoustic, duration)[1] > 4 * error
        walk[key] = (expected, found, error)
ratio_iv = (f_bad / ml + (1 - f_bad) / mt) / (1 / (3 * ml) + 2 / (3 * mt))
assert abs(D[0, True] / D[0, False] - ratio_iv) < 1e-10

# ---- One complete final state from two stated random numbers ----
u1, u2 = 0.2, 0.1
s_one = unit_from_numbers(u1, u2)
k_one = k_from_scaled(s_one, E_final)
k_one_bad = k_from_scaled(physical_to_scaled(s_one), E_final)
v_one = velocity(k_one, E_final)
h = 1e4
gradient = np.array([(E_of_k(k_one + h * e) - E_of_k(k_one - h * e)) / (2 * h)
                     for e in np.eye(3)]) / hbar
assert np.allclose(gradient, v_one, rtol=1e-5)
zone = 2 * np.pi / lattice
# right-handed rotation: longitudinal -> y, t1 -> z, t2 -> x
k_crystal = np.array([k_one[2], k_one[0] + valley_position * zone, k_one[1]])
w_length = np.sqrt(2 * m0 * G_of_E(E_final)) / hbar


def polar(k):
    return np.degrees(np.arccos(k[0] / np.linalg.norm(k)))


def rms_velocities(f):
    base = 2 * G_of_E(E_final) / (1 + 2 * alpha * E_final)**2
    return (np.sqrt(base * f / ml) * 100, np.sqrt(base * (1 - f) / 2 / mt) * 100)


v_bad = velocity(k_bad, E_final)
assert np.allclose(np.sqrt(np.mean(v_bad[:, :2]**2, axis=0)) * 100,
                   rms_velocities(f_bad), rtol=0.01)
v_shell = velocity(shell, E_of_k(shell)[:, None])
assert np.allclose(np.sqrt(np.mean(v_shell[:, :2]**2, axis=0)) * 100,
                   rms_velocities(1 / 3), rtol=0.015)

# ---- Sizes of neglected effects ----
# The first-order estimate assumes a mode with the same phonon energy as the
# zero-order one; for silicon's low-energy TA phonons the ratio is far larger.
first_order = 5 * q            # J, rough first-order deformation potential
mean_dk2 = (2 * (G_of_E(E_initial) + G_of_E(E_final)) / hbar**2
            * mass.sum() / 3)
first_ratio = first_order**2 * mean_dk2 / coupling**2
x_ratio = k_max / ((1 - valley_position) * zone)
ab_i, em_i, ac_i = rates(E_initial)
broadening = hbar * (ab_i + em_i + ac_i) / meV
carriers = 1e23                # m^-3
occupation = carriers / (12 * thermal_integral) * np.exp(-E_final / kT)


def vec(a, scale):
    return "  ".join(f"{z * scale:.4f}" for z in a)


print(f"masses m_l, m_t: {ml_rel}, {mt_rel} m0; ratio r = {r:.4f}")
print(f"nonparabolicity: {alpha*q:.2f} 1/eV; temperature: {temperature:.0f} K")
print(f"phonon energy: {phonon/meV:.0f} meV; occupation number: {n_phonon:.4f}")
print(f"intervalley coupling per valley: {coupling/q/100:.1e} eV/cm")
print(f"acoustic potential: {acoustic_potential/q:.0f} eV; sound: {sound*100:.1e} cm/s")
print(f"mass density: {density/1000:.2f} g/cm3; lattice constant: {lattice*1e9:.3f} nm")
print(f"valley centre: {valley_position} x 2pi/a = {valley_position*zone*1e-9:.4f} 1/nm")
print(f"initial, final energy: {E_initial/meV:.0f}, {E_final/meV:.0f} meV")
print(f"G at final energy: {G_of_E(E_final)/meV:.3f} meV")
print(f"scaled radius w: {w_length*1e-9:.4f} 1/nm")
print(f"random numbers u1, u2: {u1}, {u2}")
print("unit scaled vector (l,t1,t2):", vec(s_one, 1))
print("correct k (l,t1,t2) [1/nm]:", vec(k_one, 1e-9))
print("biased k, same numbers [1/nm]:", vec(k_one_bad, 1e-9))
print(f"polar angle, correct and biased: {polar(k_one):.2f}, {polar(k_one_bad):.2f} deg")
print("correct crystal k (x,y,z) [1/nm]:", vec(k_crystal, 1e-9))
print("correct velocity (l,t1,t2) [1e7 cm/s]:", vec(v_one, 1e-5))
print(f"energy recovered from correct k: {E_of_k(k_one)/meV:.6f} meV")
print(f"shell points used: {n_shell}")
print(f"KS distance of shell to Herring-Vogt law: {ks_true:.5f}")
print(f"KS distance of shell to uniform direction: {ks_uniform:.5f}")
print(f"density / uniform density at pole: {2*direction_density(1):.4f}")
print(f"density / uniform density at equator: {2*direction_density(0):.4f}")
print(f"longitudinal share: correct {1/3:.4f}, shell {share_shell:.4f}")
print(f"longitudinal share: biased formula {f_bad:.4f}, sampled {share_bad:.4f}")
print(f"within 30 deg of axis: correct {cone_good:.4f}, shell {cone_shell:.4f}")
print(f"within 30 deg of axis: biased {cone_bad:.4f}")
print("rms v_l, v_t correct [1e7 cm/s]:", vec(rms_velocities(1 / 3), 1e-7))
print("rms v_l, v_t biased [1e7 cm/s]:", vec(rms_velocities(f_bad), 1e-7))
print(f"rejection acceptance: formula {mt/ml:.4f}, sampled {acceptance:.4f}")
print(f"mean thermal energy: {mean_E/meV:.2f} meV")
print(f"walkers: {n_walkers}; simulated time: {duration*1e12:.0f} ps")
for acoustic, name in ((0, "intervalley only"), (1, "with acoustic")):
    good, bad = D[acoustic, False], D[acoustic, True]
    print(f"D {name}: correct {good*1e4:.2f}, biased {bad*1e4:.2f} cm2/s")
    print(f"  ratio biased/correct: {bad/good:.4f}")
    for biased, label in ((False, "correct"), (True, "biased")):
        e, m, err = walk[acoustic, biased]
        print(f"  <x^2> {label}: formula {e*1e12:.5f}, "
              f"walk {m*1e12:.5f} +- {err*1e12:.5f} um2")
print(f"intervalley rate at initial energy: {ab_i+em_i:.3e} 1/s")
print(f"acoustic rate at initial energy: {ac_i:.3e} 1/s")
print(f"first-order potential (rough): {first_order/q:.0f} eV")
print(f"first-order / zero-order rate, if phonon energies are equal: {first_ratio:.4f}")
print(f"largest final-state k_l / distance to X point: {x_ratio:.4f}")
print(f"initial-state collision broadening hbar*rate: {broadening:.3f} meV")
print(f"final-state occupation at {carriers*1e-6:.0e} cm-3: {occupation:.2e}")
print("all good")
```

It prints:

```
masses m_l, m_t: 0.916, 0.19 m0; ratio r = 4.8211
nonparabolicity: 0.50 1/eV; temperature: 300 K
phonon energy: 60 meV; occupation number: 0.1089
intervalley coupling per valley: 5.0e+08 eV/cm
acoustic potential: 9 eV; sound: 9.0e+05 cm/s
mass density: 2.33 g/cm3; lattice constant: 0.543 nm
valley centre: 0.85 x 2pi/a = 9.8356 1/nm
initial, final energy: 100, 40 meV
G at final energy: 40.800 meV
scaled radius w: 1.0348 1/nm
random numbers u1, u2: 0.2, 0.1
unit scaled vector (l,t1,t2): 0.6000  0.6472  0.4702
correct k (l,t1,t2) [1/nm]: 0.5942  0.2919  0.2121
biased k, same numbers [1/nm]: 0.3201  0.3453  0.2509
polar angle, correct and biased: 31.27, 53.13 deg
correct crystal k (x,y,z) [1/nm]: 0.2121  10.4298  0.2919
correct velocity (l,t1,t2) [1e7 cm/s]: 0.7221  1.7104  1.2427
energy recovered from correct k: 40.000000 meV
shell points used: 111883
KS distance of shell to Herring-Vogt law: 0.00277
KS distance of shell to uniform direction: 0.14740
density / uniform density at pole: 4.8211
density / uniform density at equator: 0.4554
longitudinal share: correct 0.3333, shell 0.3333
longitudinal share: biased formula 0.1567, sampled 0.1571
within 30 deg of axis: correct 0.3807, shell 0.3815
within 30 deg of axis: biased 0.1340
rms v_l, v_t correct [1e7 cm/s]: 0.6949  1.5258
rms v_l, v_t biased [1e7 cm/s]: 0.4764  1.7160
rejection acceptance: formula 0.2074, sampled 0.2071
mean thermal energy: 40.00 meV
walkers: 200000; simulated time: 6 ps
D intervalley only: correct 150.93, biased 179.65 cm2/s
  ratio biased/correct: 1.1903
  <x^2> correct: formula 0.14185, walk 0.14137 +- 0.00052 um2
  <x^2> biased: formula 0.16885, walk 0.16933 +- 0.00062 um2
D with acoustic: correct 44.81, biased 47.61 cm2/s
  ratio biased/correct: 1.0623
  <x^2> correct: formula 0.05060, walk 0.05038 +- 0.00018 um2
  <x^2> biased: formula 0.05376, walk 0.05377 +- 0.00019 um2
intervalley rate at initial energy: 5.237e+12 1/s
acoustic rate at initial energy: 3.746e+12 1/s
first-order potential (rough): 5 eV
first-order / zero-order rate, if phonon energies are equal: 0.0165
largest final-state k_l / distance to X point: 0.5706
initial-state collision broadening hbar*rate: 5.913 meV
final-state occupation at 1e+17 cm-3: 7.41e-04
all good
```
